**Carnot minimum work for cryogenic cooling**

The program tests $W_{\min}=Q_c(T_h/T_c-1)$, where $Q_c$ is the heat removed at temperature $T_c$ and $T_h$ is the temperature of the surroundings. For one joule and $T_h=300$ K, the output gives 74.000 J at 4 K and 2.896 J at 77 K. The program asserts that numerically integrated cycles of an ideal gas with temperature-dependent heat capacity and of a spin-1 magnet both reproduce these values. It also asserts that temperature drops in the heat exchangers raise the work by $T_h$ times the entropy generated, and that two reversible stages need the same total work as one. For interconnects, it asserts the break-even resistance ratio $T_c/T_h$ at fixed current and the break-even fraction of Carnot performance for the copper example. A final assertion confirms that the heat of charging a capacitance from a constant voltage is the same for two resistances. The large-plant and small-cooler figures rest on rough assumed fractions of Carnot performance, not on simulations of real machines.

## Numerical check

```python
"""Minimum work to remove heat Qc at Tc and reject heat at Th:
    W_min = Qc * (Th/Tc - 1)
Tc, Th: absolute temperatures of the cold body and surroundings (K).
Qc, Qh: heat taken from the cold body and rejected to surroundings (J).
W: work input (J). eta = W_min/W: fraction of Carnot performance.
The formula is tested against numerically integrated gas and magnetic
cycles. Entropy generation, staging and interconnect uses are tested too.
"""
import math
from scipy.constants import R as GAS_CONSTANT
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def carnot_work(cold, hot):
    """Derived minimum work per joule of heat removed."""
    return hot / cold - 1.0


def heat_capacity_ratio(temp):
    """Cv/R of a gas with translation and one vibration at 500 K."""
    x = 500.0 / temp
    decay = math.exp(-x)
    return 1.5 + x**2 * decay / (1.0 - decay)**2


def gas_cycle(cold, hot):
    """Integrate p dV; return work and rejected heat per joule removed."""
    def isotherm_work(temp, start, end):
        return quad(lambda vol: GAS_CONSTANT * temp / vol, start, end,
                    epsabs=0, epsrel=1e-11)[0]

    def adiabat(volume):
        def slope(temp, state):
            dvol = -state[0] * heat_capacity_ratio(temp) / temp
            pressure = GAS_CONSTANT * temp / state[0]
            return [dvol, pressure * dvol]
        result = solve_ivp(slope, (cold, hot), [volume, 0.0],
                           method="DOP853", rtol=1e-10, atol=1e-12)
        assert result.success
        return result.y[:, -1]

    small, large = 1.0, 2.0
    heat_cold = isotherm_work(cold, small, large)
    hot_large, work_compress = adiabat(large)
    hot_small, work_reverse = adiabat(small)
    work_hot = isotherm_work(hot, hot_large, hot_small)
    work_by_gas = heat_cold + work_compress + work_hot - work_reverse
    return -work_by_gas / heat_cold, -work_hot / heat_cold


def magnetic_cycle(cold, hot):
    """Spin-1 cycle, E = D*m^2 - B*m, with energies in kelvin."""
    splitting = 0.5 * cold

    def thermal(temp, field):
        levels = [(splitting - field, 1), (0.0, 0), (splitting + field, -1)]
        lowest = min(e for e, m in levels)
        weights = [math.exp(-(e - lowest) / temp) for e, m in levels]
        total = sum(weights)
        energy = sum(w * e for w, (e, m) in zip(weights, levels)) / total
        moment = sum(w * m for w, (e, m) in zip(weights, levels)) / total
        entropy = math.log(total) + (energy - lowest) / temp
        return energy, moment, entropy

    def isotherm_work(temp, start, end):
        return -quad(lambda b: thermal(temp, b)[1], start, end,
                     epsabs=0, epsrel=1e-10)[0]

    def hot_field(entropy):
        return brentq(lambda b: thermal(hot, b)[2] - entropy,
                      0.1 * hot, 20 * hot)

    def adiabat_work(start, end, entropy):
        def moment(field):
            temp = brentq(lambda t: thermal(t, field)[2] - entropy,
                          0.05 * cold, 10 * hot)
            return thermal(temp, field)[1]
        return -quad(moment, start, end, epsabs=0, epsrel=1e-9)[0]

    weak, strong = cold, 3.0 * cold
    energy_weak, _, entropy_weak = thermal(cold, weak)
    energy_strong, _, entropy_strong = thermal(cold, strong)
    hot_weak, hot_strong = hot_field(entropy_weak), hot_field(entropy_strong)
    work_cold = isotherm_work(cold, strong, weak)
    heat_cold = energy_weak - energy_strong - work_cold
    work = (work_cold + adiabat_work(weak, hot_weak, entropy_weak)
            + isotherm_work(hot, hot_weak, hot_strong)
            + adiabat_work(hot_strong, strong, entropy_strong))
    return work / heat_cold


hot = 300.0
heat = 1.0
cold_drops = {4.0: 0.5, 77.0: 5.0}
hot_drop = 10.0
plant_fraction = 0.2
small_fraction = 0.01
print(f"Surroundings temperature: {hot:.0f} K")
print(f"Heat removed: {heat:.0f} J")
print(f"Chosen warm exchanger drop: {hot_drop:.0f} K")
print(f"Rough large-plant fraction of Carnot: {plant_fraction:.2f}")

gas_work = {}
for cold, drop in cold_drops.items():
    minimum = heat * carnot_work(cold, hot)
    work, rejected = gas_cycle(cold, hot)
    gas_work[cold] = work
    magnet = magnetic_cycle(cold, hot)
    # Tolerances cover accumulated quadrature and integration errors.
    assert math.isclose(work, minimum, rel_tol=1e-6)
    assert math.isclose(rejected, hot / cold, rel_tol=1e-6)
    assert math.isclose(magnet, minimum, rel_tol=1e-6)

    # Finite exchanger drops: entropy is made at both heat exchangers.
    inner_cold, inner_hot = cold - drop, hot + hot_drop
    real_work, real_rejected = gas_cycle(inner_cold, inner_hot)
    entropy_made = (1 / inner_cold - 1 / cold
                    + real_rejected * (1 / hot - 1 / inner_hot))
    assert entropy_made > 0 and real_work > minimum
    assert math.isclose(real_work, minimum + hot * entropy_made,
                        rel_tol=1e-6)

    tag = f"{cold:.0f} K:"
    print(tag, f"entropy removed = {1000 * heat / cold:.3f} mJ/K")
    print(tag, f"minimum work = {minimum:.3f} J")
    print(tag, f"rejected heat = {heat + minimum:.3f} J")
    print(tag, f"gas-cycle work = {work:.3f} J")
    print(tag, f"magnetic-cycle work = {magnet:.3f} J")
    print(tag, f"chosen cold exchanger drop = {drop:.1f} K")
    print(tag, f"work with exchanger drops = {real_work:.3f} J")
    print(tag, f"entropy made by drops = {1000 * entropy_made:.3f} mJ/K")
    print(tag, f"increase from drops = {100*(real_work/minimum-1):.1f} %")
    print(tag, f"large-plant work = {minimum / plant_fraction:.1f} J")
    print(tag, f"break-even resistance ratio = {cold / hot:.4f}")

    threshold = brentq(lambda ratio: ratio * (1 + work) - 1, 0, 1)
    assert math.isclose(threshold, cold / hot, rel_tol=1e-6)

minimum_4 = carnot_work(4.0, hot)
minimum_77 = carnot_work(77.0, hot)
print(f"Work ratio, 4 K to 77 K: {minimum_4 / minimum_77:.2f}")
print(f"Rough small 4 K cooler fraction of Carnot: {small_fraction:.2f}")
print(f"Small 4 K cooler work: {minimum_4 / small_fraction:.0f} J")

# Two reversible stages must match the direct reversible refrigerator.
first_work, middle_heat = gas_cycle(4.0, 77.0)
second_work = middle_heat * gas_work[77.0]
assert math.isclose(first_work + second_work, gas_work[4.0], rel_tol=1e-6)
print(f"Stage 4 K to 77 K: work = {first_work:.3f} J")
print(f"Heat passed to the 77 K stage: {middle_heat:.3f} J")
print(f"Stage 77 K to 300 K: work = {second_work:.3f} J")
print(f"Two-stage total work: {first_work + second_work:.3f} J")

# Fixed-current copper line; its warm dissipation is one joule.
resistance_ratio = 0.2


def line_energy(fraction):
    return resistance_ratio * (1 + gas_work[77.0] / fraction)


needed_fraction = brentq(lambda f: line_energy(f) - 1, 0.01, 1)
derived_fraction = resistance_ratio * minimum_77 / (1 - resistance_ratio)
assert math.isclose(needed_fraction, derived_fraction, rel_tol=1e-6)
assert line_energy(1.0) < 1 < line_energy(plant_fraction)
print(f"Rough copper resistance ratio, 77 K/300 K: {resistance_ratio:.2f}")
print(f"Warm line energy: {heat:.3f} J")
print(f"Cold line heat: {resistance_ratio * heat:.3f} J")
print(f"Cold line total, ideal cooler: {line_energy(1.0):.3f} J")
print(f"Cold line total, large plant: {line_energy(plant_fraction):.3f} J")
print(f"Break-even fraction of Carnot: {needed_fraction:.3f}")

# Charging heat in pJ, using V, kilohm, pF and ns.
voltage, capacitance = 0.7, 0.1
charging_heats = []
for resistance in (1.0, 0.2):
    time_constant = resistance * capacitance
    dissipated = quad(
        lambda t: voltage**2 / resistance * math.exp(-2*t/time_constant),
        0, 30 * time_constant, epsabs=0, epsrel=1e-10)[0]
    assert math.isclose(dissipated, capacitance * voltage**2 / 2,
                        rel_tol=1e-8)
    charging_heats.append((resistance, dissipated))
print(f"Charging voltage: {voltage:.1f} V")
print(f"Line capacitance: {1000 * capacitance:.0f} fF")
for resistance, dissipated in charging_heats:
    print(f"Charging heat at {1000*resistance:.0f} ohm: "
          f"{1000*dissipated:.2f} fJ")

print("PASS")
```

It prints:

```
Surroundings temperature: 300 K
Heat removed: 1 J
Chosen warm exchanger drop: 10 K
Rough large-plant fraction of Carnot: 0.20
4 K: entropy removed = 250.000 mJ/K
4 K: minimum work = 74.000 J
4 K: rejected heat = 75.000 J
4 K: gas-cycle work = 74.000 J
4 K: magnetic-cycle work = 74.000 J
4 K: chosen cold exchanger drop = 0.5 K
4 K: work with exchanger drops = 87.571 J
4 K: entropy made by drops = 45.238 mJ/K
4 K: increase from drops = 18.3 %
4 K: large-plant work = 370.0 J
4 K: break-even resistance ratio = 0.0133
77 K: entropy removed = 12.987 mJ/K
77 K: minimum work = 2.896 J
77 K: rejected heat = 3.896 J
77 K: gas-cycle work = 2.896 J
77 K: magnetic-cycle work = 2.896 J
77 K: chosen cold exchanger drop = 5.0 K
77 K: work with exchanger drops = 3.306 J
77 K: entropy made by drops = 1.365 mJ/K
77 K: increase from drops = 14.1 %
77 K: large-plant work = 14.5 J
77 K: break-even resistance ratio = 0.2567
Work ratio, 4 K to 77 K: 25.55
Rough small 4 K cooler fraction of Carnot: 0.01
Small 4 K cooler work: 7400 J
Stage 4 K to 77 K: work = 18.250 J
Heat passed to the 77 K stage: 19.250 J
Stage 77 K to 300 K: work = 55.750 J
Two-stage total work: 74.000 J
Rough copper resistance ratio, 77 K/300 K: 0.20
Warm line energy: 1.000 J
Cold line heat: 0.200 J
Cold line total, ideal cooler: 0.779 J
Cold line total, large plant: 3.096 J
Break-even fraction of Carnot: 0.724
Charging voltage: 0.7 V
Line capacitance: 100 fF
Charging heat at 1000 ohm: 24.50 fJ
Charging heat at 200 ohm: 24.50 fJ
PASS
```
